# Why a Falling Desorption Peak Does Not Prove Lateral Repulsion: a numerical check

```python
# Result under test: for second-order desorption with CONSTANT energy,
#   -d(theta)/dt = nu * theta^2 * exp(-E/(R T)),  T rising at beta K/s,
# the peak temperature Tp falls as the initial coverage theta0 rises, so that
# a downward shift does not by itself prove lateral repulsion.
# theta: fractional coverage of atoms; nu: prefactor (1/s); E: energy (J/mol);
# w: repulsion in a first-order model with energy E0 - w*theta (J/mol);
# x = E/(R T);  g = x exp(x) E2(x), E2 being the exponential integral.
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, least_squares
from scipy.special import expn, lambertw

E, NU, BETA = 100e3, 1e13, 2.0
T_START, T_END, STEP = 250.0, 520.0, 0.05
GRID = np.arange(T_START, T_END, STEP)


def log_coverage(theta0, order, energy, w=0.0, beta=BETA):
    """Integrate the rate equation; return ln(theta) as a function of T."""
    def slope(T, y):
        theta = np.exp(y)
        return -(NU / beta) * theta**(order - 1) * np.exp(
            -(energy - w * theta) / (R * T))
    sol = solve_ivp(slope, (T_START, T_END), [np.log(theta0)],
                    method="DOP853", rtol=1e-10, atol=1e-11,
                    max_step=5.0, dense_output=True)
    assert sol.success
    return lambda T: sol.sol(T)[0]


def spectrum(theta0, order, energy, w=0.0):
    """Peak temperature, coverage at the peak, full width at half maximum."""
    curve = log_coverage(theta0, order, energy, w)
    y = curve(GRID)
    log_rate = order * y - (energy - w * np.exp(y)) / (R * GRID)
    i = int(np.argmax(log_rate))
    a, b, c = log_rate[i - 1:i + 2]
    peak = GRID[i] + 0.5 * STEP * (a - c) / (a - 2 * b + c)
    above = GRID[log_rate > log_rate[i] - np.log(2)]
    return peak, float(np.exp(curve(peak))), above[-1] - above[0]


def g_factor(x):
    return x * np.exp(x) * expn(2, x)


def boltzmann_integral(T):
    return T * expn(2, E / (R * T))


def peak_formula(theta0):
    """Root of the closed peak condition for second order."""
    def f(T):
        x = E / (R * T)
        F = NU / BETA * (2 * T * np.exp(-x) / x - boltzmann_integral(T))
        return np.log(F * theta0)
    return brentq(f, 300, 515, xtol=1e-10)


print(f"E = {E/1e3:.0f} kJ/mol, nu = {NU:.0e} 1/s, beta = {BETA:.0f} K/s")

# First order with constant energy: the peak does not depend on theta0.
x_first = 2 * lambertw(0.5 * np.sqrt(NU * E / (R * BETA))).real
T_first = E / (R * x_first)
for theta0 in (1.0, 0.1, 0.01):
    assert abs(spectrum(theta0, 1, E)[0] - T_first) < 2e-3
print(f"first order, constant E: Tp = {T_first:.2f} K at every theta0")

# Second order with constant energy: integrated peaks against the formula.
coverages = (1.0, 0.5, 0.25, 0.1, 0.02, 0.01)
second = {}
print("second order, constant E; E_app = first-order reading of the peak")
print("theta0  Tp/K  theta_p/theta0  E_app/(kJ/mol)  E-R*Tp*ln(theta0)")
for theta0 in coverages:
    Tp, theta_p, width = spectrum(theta0, 2, E)
    second[theta0] = (Tp, theta_p, width)
    x = E / (R * Tp)
    assert abs(Tp - peak_formula(theta0)) < 2e-3
    assert abs(theta_p / theta0 - (1 - g_factor(x) / 2)) < 1e-4
    x_app = lambertw(NU * Tp / BETA).real
    E_app = x_app * R * Tp
    exact = E - R * Tp * (np.log(2 * theta_p) + np.log(x_app / x))
    assert abs(E_app - exact) < 5.0
    rough = E - R * Tp * np.log(theta0)
    if theta0 >= 0.1:
        assert abs(E_app - rough) < 600.0
    print(f"{theta0:5.2f}  {Tp:.2f}  {theta_p/theta0:.4f}  "
          f"{E_app/1e3:.2f}  {rough/1e3:.2f}")
assert np.all(np.diff([second[c][0] for c in coverages]) > 0)

# Size of the shift per factor e in coverage, by finite difference.
h = 0.1
numeric = (spectrum(0.5 * np.exp(h), 2, E)[0]
           - spectrum(0.5 * np.exp(-h), 2, E)[0]) / (2 * h)
Tp = second[0.5][0]
x = E / (R * Tp)
simple = -R * Tp**2 / E
formula = simple * (2 - g_factor(x)) / (1 + 4 / x)
assert abs(numeric / formula - 1) < 1e-3
print(f"at theta0 = 0.5: x = {x:.2f}, g = {g_factor(x):.4f}")
print(f"dTp/dln(theta0): numerical {numeric:.3f} K, formula {formula:.3f} K")
print(f"  simple estimate -R*Tp^2/E = {simple:.3f} K")

# Lattice of non-interacting atoms: sites are reshuffled at every step (fast
# mixing), and neighbours in a pair leave together with a constant energy.
rng = np.random.default_rng(7)
SITES, DT = 60000, 0.05


def lattice_half_temperature(theta0):
    occupied = np.zeros(SITES, dtype=bool)
    occupied[:int(theta0 * SITES)] = True
    start, T = occupied.sum(), 310.0
    while occupied.sum() > start / 2:
        k = NU * np.exp(-E / (R * (T + DT / 2)))
        occupied = rng.permutation(occupied)
        pairs = occupied.reshape(-1, 2)
        leave = pairs.all(axis=1) & (
            rng.random(SITES // 2) < 1 - np.exp(-k * DT / BETA))
        pairs[leave] = False
        T += DT
        assert T < T_END
    return T


print(f"lattice without interactions, {SITES} sites: half-loss temperature")
for theta0 in (1.0, 0.25):
    T_lattice = lattice_half_temperature(theta0)
    T_half = brentq(lambda T: np.log(
        NU / BETA * boltzmann_integral(T) * theta0), 300, 515)
    # one random run: statistical scatter of a few tenths of a kelvin
    assert abs(T_lattice - T_half) < 1.0
    print(f"  theta0 = {theta0:.2f}: lattice {T_lattice:.1f} K, "
          f"rate law {T_half:.1f} K")

# A repulsive first-order model that reproduces two second-order peaks.
def mismatch(p):
    return [spectrum(c, 1, p[0] * 1e3, p[1] * 1e3)[0] - second[c][0]
            for c in (1.0, 0.25)]


fit = least_squares(mismatch, [106.0, 12.0], diff_step=1e-3, xtol=1e-9)
assert np.max(np.abs(fit.fun)) < 1e-2
E0, W = fit.x * 1e3
assert W > 0
print("repulsive first-order model fitted at theta0 = 1 and 0.25:")
print(f"  E0 = {E0/1e3:.2f} kJ/mol, w = {W/1e3:.2f} kJ/mol")
print("theta0  Tp second order/K  Tp repulsive first order/K")
repulsive = {}
for theta0 in coverages:
    repulsive[theta0] = spectrum(theta0, 1, E0, W)
    print(f"{theta0:5.2f}  {second[theta0][0]:.2f}  "
          f"{repulsive[theta0][0]:.2f}")
print(f"width at half maximum, theta0 = 1: second order "
      f"{second[1.0][2]:.1f} K, repulsive {repulsive[1.0][2]:.1f} K")
rise_second = second[0.01][0] - second[0.02][0]
rise_repulsive = repulsive[0.01][0] - repulsive[0.02][0]
assert rise_second > 8 and 0 < rise_repulsive < 0.5
print(f"rise of Tp from theta0 = 0.02 to 0.01: second order "
      f"{rise_second:.2f} K, repulsive {rise_repulsive:.2f} K")

# Constant-coverage analysis: rates from differences of the coverage curves
# at several heating rates, without using the order or the energy.
HEATING = (0.5, 2.0, 8.0)
LEVELS = (0.2, 0.6)
print("constant-coverage analysis, theta0 = 1, beta = 0.5, 2, 8 K/s")
for name, order, energy, w in (("second order", 2, E, 0.0),
                               ("repulsive first order", 1, E0, W)):
    curves = [log_coverage(1.0, order, energy, w, b) for b in HEATING]
    intercepts = []
    for level in LEVELS:
        inverse_T, log_rates = [], []
        for b, curve in zip(HEATING, curves):
            T = brentq(lambda t: curve(t) - np.log(level), 260, 500)
            d = 0.01
            rate = b * (np.exp(curve(T - d)) - np.exp(curve(T + d))) / (2 * d)
            inverse_T.append(1 / T)
            log_rates.append(np.log(rate))
        slope, intercept = np.polyfit(inverse_T, log_rates, 1)
        intercepts.append(intercept)
        found = -R * slope
        assert abs(found - (energy - w * level)) < 20.0
        print(f"  {name}, theta = {level}: E = {found/1e3:.2f} kJ/mol")
    found_order = (intercepts[1] - intercepts[0]) / np.log(
        LEVELS[1] / LEVELS[0])
    assert abs(found_order - order) < 0.02
    print(f"  {name}: order from intercepts = {found_order:.3f}")

print("all good")
```

Output:

```
E = 100 kJ/mol, nu = 1e+13 1/s, beta = 2 K/s
first order, constant E: Tp = 379.15 K at every theta0
second order, constant E; E_app = first-order reading of the peak
theta0  Tp/K  theta_p/theta0  E_app/(kJ/mol)  E-R*Tp*ln(theta0)
 1.00  378.52  0.5288  99.83  100.00
 0.50  386.44  0.5294  101.98  102.23
 0.25  394.68  0.5300  104.22  104.55
 0.10  406.11  0.5307  107.33  107.77
 0.02  427.81  0.5322  113.25  113.92
 0.01  437.86  0.5329  115.99  116.77
at theta0 = 0.5: x = 31.12, g = 0.9412
dTp/dln(theta0): numerical -11.649 K, formula -11.649 K
  simple estimate -R*Tp^2/E = -12.416 K
lattice without interactions, 60000 sites: half-loss temperature
  theta0 = 1.00: lattice 379.8 K, rate law 379.8 K
  theta0 = 0.25: lattice 396.0 K, rate law 396.1 K
repulsive first-order model fitted at theta0 = 1 and 0.25:
  E0 = 105.63 kJ/mol, w = 7.27 kJ/mol
theta0  Tp second order/K  Tp repulsive first order/K
 1.00  378.52  378.52
 0.50  386.44  389.40
 0.25  394.68  394.68
 0.10  406.11  397.79
 0.02  427.81  399.44
 0.01  437.86  399.65
width at half maximum, theta0 = 1: second order 39.6 K, repulsive 49.9 K
rise of Tp from theta0 = 0.02 to 0.01: second order 10.05 K, repulsive 0.21 K
constant-coverage analysis, theta0 = 1, beta = 0.5, 2, 8 K/s
  second order, theta = 0.2: E = 100.00 kJ/mol
  second order, theta = 0.6: E = 100.00 kJ/mol
  second order: order from intercepts = 2.000
  repulsive first order, theta = 0.2: E = 104.18 kJ/mol
  repulsive first order, theta = 0.6: E = 101.27 kJ/mol
  repulsive first order: order from intercepts = 1.000
all good
```
